# Rotating a Cubic Stiffness Matrix into Channel Axes with Bond Matrices: a numerical check

```python
"""
Result under test: for channel axes given by the rows of an orthogonal matrix a,
    C' = M C M^T,  S' = N S N^T,  N = G M G^-1 = M^-T,
agrees with direct rotation of the fourth-rank tensor and conserves strain energy.
M: Bond matrix for stress; N: Bond matrix for strain with engineering shears;
C, S: 6x6 stiffness and compliance, order 11,22,33,23,13,12;
G = diag(1,1,1,2,2,2): factors between tensor strain and engineering strain.
Stiffness and stress are in GPa, energies of valleys in eV unless labelled.
"""
import itertools
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.optimize import minimize_scalar

PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
VOIGT = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
g = np.array([1., 1., 1., 2., 2., 2.])
G = np.diag(g)


def bond_stress(a):
    M = np.zeros((6, 6))
    for I, (i, j) in enumerate(PAIRS):
        for J, (k, l) in enumerate(PAIRS):
            M[I, J] = (a[i, k]*a[j, k] if k == l
                       else a[i, k]*a[j, l] + a[i, l]*a[j, k])
    return M


def bond_strain(a):
    N = np.zeros((6, 6))
    for I, (i, j) in enumerate(PAIRS):
        for J, (k, l) in enumerate(PAIRS):
            N[I, J] = (a[i, k]*a[i, l] if i == j
                       else a[i, k]*a[j, l] + a[i, l]*a[j, k])
    return N


def cubic(c11, c12, c44):
    C = np.diag([c11 - c12]*3 + [c44]*3).astype(float)
    C[:3, :3] += c12
    return C


def to_tensor(C):
    return C[VOIGT[:, :, None, None], VOIGT[None, None, :, :]]


def pack4(T):
    return np.array([[T[i, j, k, l] for k, l in PAIRS] for i, j in PAIRS])


def pack2(t):
    return np.array([t[i, j] for i, j in PAIRS])


def rotate4(a, T):
    return np.einsum('ip,jq,kr,ls,pqrs->ijkl', a, a, a, a, T, optimize=True)


def cubic_closed(a, c11, c12, c44):
    d = np.eye(3)
    H = c11 - c12 - 2*c44
    T = (c12*np.einsum('ij,kl->ijkl', d, d)
         + c44*(np.einsum('ik,jl->ijkl', d, d) + np.einsum('il,jk->ijkl', d, d))
         + H*np.einsum('ip,jp,kp,lp->ijkl', a, a, a, a))
    return pack4(T)


# Rough typical silicon values and a rough typical channel stress
c11, c12, c44 = 166.0, 64.0, 80.0
T_stress = 1.0
C = cubic(c11, c12, c44)
S = np.linalg.inv(C)

# General rotations: cubic and fully anisotropic stiffness
rng = np.random.default_rng(7)
worst_tensor = worst_energy = 0.0
for trial in range(20):
    a, _ = np.linalg.qr(rng.normal(size=(3, 3)))
    M, N = bond_stress(a), bond_strain(a)
    B = rng.normal(size=(6, 6))
    triclinic = 20*(B @ B.T) + 50*np.eye(6)
    sym = rng.normal(size=(3, 3))
    sym = sym + sym.T
    assert np.allclose(M @ pack2(sym), pack2(a @ sym @ a.T), atol=1e-11)
    assert np.allclose(N @ (g*pack2(sym)), g*pack2(a @ sym @ a.T), atol=1e-11)
    assert np.allclose(N, np.linalg.inv(M).T, atol=1e-11)
    assert np.allclose(N, G @ M @ np.linalg.inv(G), atol=1e-12)
    for stiff in (C, triclinic):
        tensor = to_tensor(stiff)
        direct = pack4(rotate4(a, tensor))
        by_bond = M @ stiff @ M.T
        worst_tensor = max(worst_tensor,
                           np.max(abs(direct - by_bond))/np.max(abs(direct)))
        u_crystal = 0.5*np.einsum('ij,ijkl,kl->', sym, tensor, sym)
        e_new = g*pack2(a @ sym @ a.T)
        u_channel = 0.5*e_new @ by_bond @ e_new
        worst_energy = max(worst_energy, abs(u_channel/u_crystal - 1))
        compliance = np.linalg.inv(stiff)
        S_tensor = to_tensor(compliance/np.outer(g, g))
        S_direct = pack4(rotate4(a, S_tensor))*np.outer(g, g)
        S_bond = N @ compliance @ N.T
        scale = np.max(abs(S_direct))
        assert np.max(abs(S_bond - S_direct)) < 1e-10*scale
        assert np.max(abs(S_bond - np.linalg.inv(direct))) < 1e-9*scale
    assert np.allclose(cubic_closed(a, c11, c12, c44), M @ C @ M.T, atol=1e-10)
    assert np.max(abs(M - N)) > 1e-3
assert worst_tensor < 1e-12 and worst_energy < 1e-11

# Signed permutations are blind to the choice between M and N
count_blind = 0
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        a = np.diag(signs) @ np.eye(3)[list(perm)]
        count_blind += np.allclose(bond_stress(a), bond_strain(a))
assert count_blind == 48

# Channel frame on a (111) surface
axes = np.array([[1, 1, -2], [-1, 1, 0], [1, 1, 1]], float)
axes /= np.linalg.norm(axes, axis=1)[:, None]
assert np.allclose(axes @ axes.T, np.eye(3)) and np.linalg.det(axes) > 0
M, N = bond_stress(axes), bond_strain(axes)
C_ch = M @ C @ M.T
S_ch = N @ S @ N.T

# Closed entries, tested for each independent constant in turn
for p, q, r in np.eye(3):
    H = p - q - 2*r
    w = H/(3*np.sqrt(2))
    expected = np.zeros((6, 6))
    expected[0, 0] = expected[1, 1] = (p + q + 2*r)/2
    expected[2, 2] = (p + 2*q + 4*r)/3
    expected[0, 1] = (p + 5*q - 2*r)/6
    expected[0, 2] = expected[1, 2] = (p + 2*q - 2*r)/3
    expected[3, 3] = expected[4, 4] = (p - q + r)/3
    expected[5, 5] = (p - q + 4*r)/6
    expected[0, 4], expected[1, 4], expected[3, 5] = -w, w, w
    expected = np.triu(expected) + np.triu(expected, 1).T
    direct = pack4(rotate4(axes, to_tensor(cubic(p, q, r))))
    assert np.allclose(direct, expected, atol=1e-12)

# Invariant eigenvalues need the square-root factors
root = np.sqrt(np.outer(g, g))
eig_scaled = np.linalg.eigvalsh(root*C_ch)
assert np.allclose(eig_scaled, sorted([c11 + 2*c12] + [c11 - c12]*2 + [2*c44]*3))
eig_plain_old, eig_plain_new = np.linalg.eigvalsh(C), np.linalg.eigvalsh(C_ch)
assert np.max(abs(eig_plain_old - eig_plain_new)) > 1.0

# Wrong matrix: also spoils an isotropic solid
iso = cubic(180.0, 60.0, 60.0)
iso_right, iso_wrong = M @ iso @ M.T, N @ iso @ N.T
assert np.allclose(iso_right, iso) and abs(iso_wrong[0, 0] - 180.0) > 1.0
C_wrong = N @ C @ N.T

# Uniaxial tension: channel-frame road against Hooke's law in cube axes
stress_ch = np.array([T_stress, 0, 0, 0, 0, 0])
e_ch = np.linalg.solve(C_ch, stress_ch)
n = axes[0]
sig = T_stress*np.outer(n, n)
eps = sig/(2*c44)
np.fill_diagonal(eps, (np.diag(sig) - c12*np.trace(sig)/(c11 + 2*c12))/(c11 - c12))
assert np.allclose(e_ch, g*pack2(axes @ eps @ axes.T), atol=1e-14)
e_cube = M.T @ e_ch
assert np.allclose(e_cube, g*pack2(eps), atol=1e-14)
U_cube = 0.5*np.sum(sig*eps)*1e3
U_ch = 0.5*e_ch @ C_ch @ e_ch*1e3
U_wrong = 0.5*e_ch @ C_wrong @ e_ch*1e3
assert abs(U_cube/U_ch - 1) < 1e-12 and abs(U_wrong/U_ch - 1) > 0.01

# Conduction-valley splitting from strain, rough deformation potential
Xi_u = 9.0
split = Xi_u*(e_cube[2] - e_cube[0])*1e3
split_formula = Xi_u*T_stress*(n[2]**2 - n[0]**2)/(c11 - c12)*1e3
assert abs(split - split_formula) < 1e-9
e_cube_wrong = np.linalg.inv(M) @ e_ch
split_wrong = Xi_u*(e_cube_wrong[2] - e_cube_wrong[0])*1e3
assert abs(split_wrong/split - 1) > 0.01

# Neglected: sideways clamping
side_stress = -S_ch[1, 0]/S_ch[1, 1]*T_stress
e_clamped = np.linalg.solve(C_ch, np.array([T_stress, side_stress, 0, 0, 0, 0]))
assert abs(e_clamped[1]) < 1e-14
e_cube_clamped = M.T @ e_clamped
split_clamped = Xi_u*(e_cube_clamped[2] - e_cube_clamped[0])*1e3

# Neglected: one degree of azimuth error, which separates the x and y valleys
t = np.radians(1.0)
n_off = np.cos(t)*axes[0] + np.sin(t)*axes[1]
e_off = S @ pack2(T_stress*np.outer(n_off, n_off))
split_xy = Xi_u*abs(e_off[0] - e_off[1])*1e3

# Neglected: shear coupling of the two lowest conduction bands (rough values)
D_shear, band_gap_valley = 14.0, 0.5


def shear_shift(eps_shear):
    return -(D_shear*eps_shear)**2/band_gap_valley


def two_band_shift(eps_shear):
    def energy(q):
        return (band_gap_valley*q**2/4
                - np.sqrt((band_gap_valley*q/2)**2 + (D_shear*eps_shear)**2))
    best = minimize_scalar(energy, bounds=(0.5, 1.5), method='bounded',
                           options={'xatol': 1e-9})
    return best.fun + band_gap_valley/4


shift_z, shift_x = shear_shift(eps[0, 1]), shear_shift(eps[1, 2])
assert abs(two_band_shift(eps[0, 1]) - shift_z) < 1e-9
assert abs(two_band_shift(eps[1, 2]) - shift_x) < 1e-9

# Neglected: third-order elasticity and temperature (rough coefficients)
C111, softening, delta_T = -800.0, 1e-4, 100.0
nonlinear = 0.5*abs(C111)*e_ch[0]/c11*100
thermal = softening*delta_T*100

# Confinement masses along the surface normal, without strain (rough valley masses)
m_l, m_t = 0.92, 0.19


def normal_masses(normal):
    return np.array([1/np.sum(normal**2/np.where(np.arange(3) == v, m_l, m_t))
                     for v in range(3)])


masses_111 = normal_masses(axes[2])
masses_001 = normal_masses(np.array([0., 0., 1.]))
assert np.ptp(masses_111) < 1e-12 and np.ptp(masses_001) > 0.1


def show(title, matrix, digits):
    print(title)
    for row in matrix:
        print(' '.join(f'{x:8.{digits}f}' for x in np.round(row, digits) + 0.0))


print(f'Inputs C11, C12, C44 (GPa): {c11:.0f}, {c12:.0f}, {c44:.0f}')
print(f'H = C11-C12-2C44 (GPa): {c11-c12-2*c44:.0f}')
print(f'Largest relative error, Bond vs tensor: {worst_tensor:.0e}')
print(f'Largest relative energy error: {worst_energy:.0e}')
print(f'Signed permutations with M = N: {count_blind}')
show('M (no unit):', M, 4)
show('N (no unit):', N, 4)
show("C' channel axes (GPa):", C_ch, 2)
print('Scaled eigenvalues (GPa):', ' '.join(f'{x:.1f}' for x in eig_scaled))
print('Plain eigenvalues, cube axes (GPa):', ' '.join(f'{x:.1f}' for x in eig_plain_old))
print('Plain eigenvalues, channel (GPa):', ' '.join(f'{x:.1f}' for x in eig_plain_new))
print(f"C'11 with wrong matrix (GPa): {C_wrong[0, 0]:.2f}")
print(f"Isotropic C'11 right, wrong (GPa): {iso_right[0, 0]:.1f}, {iso_wrong[0, 0]:.1f}")
print(f'Channel stress (GPa): {T_stress:.1f}')
print("Channel strain e' (%):", ' '.join(f'{x:.4f}' for x in np.round(100*e_ch, 4) + 0.0))
print('Cube-axis strain e (%):', ' '.join(f'{x:.4f}' for x in 100*e_cube))
print(f'Young modulus along channel (GPa): {T_stress/e_ch[0]:.1f}')
print(f'Energy density cube, channel (MJ/m3): {U_cube:.4f}, {U_ch:.4f}')
print(f'Energy density, wrong matrix (MJ/m3): {U_wrong:.4f}')
print(f'Deformation potential Xi_u (eV): {Xi_u:.1f}')
print(f'Valley splitting E_z-E_x (meV): {split:.1f}')
print(f'Splitting with wrong strain matrix (meV): {split_wrong:.1f}')
print(f'Thermal energy kT at 300 K (meV): {k_boltzmann*300/e_charge*1e3:.1f}')
print(f'Clamped: side stress (GPa), splitting (meV): {side_stress:.3f}, {split_clamped:.1f}')
print(f'1 degree azimuth: x-y valley splitting (meV): {split_xy:.2f}')
print(f'Shear inputs D, band gap at valley (eV): {D_shear:.0f}, {band_gap_valley:.1f}')
print(f'Shear shift of z, x valleys (meV): {shift_z*1e3:.2f}, {shift_x*1e3:.2f}')
print(f'Third-order C111 (GPa), rough scale of effect (%): {C111:.0f}, {nonlinear:.1f}')
print(f'Softening (1/K), effect of {delta_T:.0f} K (%): {softening:.0e}, {thermal:.1f}')
print(f'Valley masses m_l, m_t (m_e): {m_l:.2f}, {m_t:.2f}')
print('Unstrained normal masses x,y,z on (111) (m_e):', ' '.join(f'{x:.3f}' for x in masses_111))
print('PASS')
```

Running it gives:

```
Inputs C11, C12, C44 (GPa): 166, 64, 80
H = C11-C12-2C44 (GPa): -58
Largest relative error, Bond vs tensor: 4e-16
Largest relative energy error: 2e-15
Signed permutations with M = N: 48
M (no unit):
  0.1667   0.1667   0.6667  -0.6667  -0.6667   0.3333
  0.5000   0.5000   0.0000   0.0000   0.0000  -1.0000
  0.3333   0.3333   0.3333   0.6667   0.6667   0.6667
 -0.4082   0.4082   0.0000   0.4082  -0.4082   0.0000
  0.2357   0.2357  -0.4714  -0.2357  -0.2357   0.4714
 -0.2887   0.2887   0.0000  -0.5774   0.5774   0.0000
N (no unit):
  0.1667   0.1667   0.6667  -0.3333  -0.3333   0.1667
  0.5000   0.5000   0.0000   0.0000   0.0000  -0.5000
  0.3333   0.3333   0.3333   0.3333   0.3333   0.3333
 -0.8165   0.8165   0.0000   0.4082  -0.4082   0.0000
  0.4714   0.4714  -0.9428  -0.2357  -0.2357   0.4714
 -0.5774   0.5774   0.0000  -0.5774   0.5774   0.0000
C' channel axes (GPa):
  195.00    54.33    44.67     0.00    13.67     0.00
   54.33   195.00    44.67     0.00   -13.67     0.00
   44.67    44.67   204.67     0.00     0.00     0.00
    0.00     0.00     0.00    60.67     0.00   -13.67
   13.67   -13.67     0.00     0.00    60.67     0.00
    0.00     0.00     0.00   -13.67     0.00    70.33
Scaled eigenvalues (GPa): 102.0 102.0 160.0 160.0 160.0 294.0
Plain eigenvalues, cube axes (GPa): 80.0 80.0 80.0 102.0 102.0 294.0
Plain eigenvalues, channel (GPa): 51.0 56.2 80.0 145.1 160.0 294.0
C'11 with wrong matrix (GPa): 135.00
Isotropic C'11 right, wrong (GPa): 180.0, 135.0
Channel stress (GPa): 1.0
Channel strain e' (%): 0.5893 -0.1542 -0.0950 0.0000 -0.1675 0.0000
Cube-axis strain e (%): -0.0500 -0.0500 0.4402 -0.4167 -0.4167 0.2083
Young modulus along channel (GPa): 169.7
Energy density cube, channel (MJ/m3): 2.9464, 2.9464
Energy density, wrong matrix (MJ/m3): 2.1277
Deformation potential Xi_u (eV): 9.0
Valley splitting E_z-E_x (meV): 44.1
Splitting with wrong strain matrix (meV): 54.8
Thermal energy kT at 300 K (meV): 25.9
Clamped: side stress (GPa), splitting (meV): 0.262, 32.6
1 degree azimuth: x-y valley splitting (meV): 1.78
Shear inputs D, band gap at valley (eV): 14, 0.5
Shear shift of z, x valleys (meV): -0.43, -1.70
Third-order C111 (GPa), rough scale of effect (%): -800, 1.4
Softening (1/K), effect of 100 K (%): 1e-04, 1.0
Valley masses m_l, m_t (m_e): 0.92, 0.19
Unstrained normal masses x,y,z on (111) (m_e): 0.258 0.258 0.258
PASS
```
